# Why HEMT Gate Capacitance Does Not Simply Add the Electron Centroid

**Q:** I treat the electron gas in a HEMT as a charged sheet lying at the interface between barrier and channel. The gate capacitance per area is then \(\varepsilon_b/d\), with \(d\) the barrier thickness and \(\varepsilon_b\) its permittivity. The gas is called two-dimensional, after all. What is wrong with that?

**A:** "Two-dimensional" says that motion perpendicular to the interface is frozen into one quantum state. It does not say that this state has no thickness. Put the interface at \(z=0\) and the channel at \(z>0\). If the barrier is so high that it acts as a hard wall, the wavefunction must vanish at \(z=0\), exactly where your sheet has all its charge. The electrons sit at some depth, and the capacitance has to register it.

**Q:** How deep are they?

**A:** A simple trial function with the right behaviour at the wall and a decaying tail is that of Fang and Howard:
\[
\psi(z)=\sqrt{\tfrac{b^3}{2}}\;z\,e^{-bz/2},\qquad \rho(z)=\psi^2=\tfrac{b^3}{2}z^2e^{-bz}.
\]
Everything follows from \(\int_0^\infty z^k e^{-bz}dz=k!/b^{k+1}\). The norm is \(\frac{b^3}{2}\cdot\frac{2}{b^3}=1\), and the centroid is
\[
\langle z\rangle=\frac{b^3}{2}\cdot\frac{6}{b^4}=\frac{3}{b}.
\]

**Q:** That only trades one unknown for another. What fixes \(b\)?

**A:** The lowest energy does. I assume one occupied subband, a parabolic isotropic mass \(m\), and the Hartree (mean-field) potential. Let \(n\) be the electron density per area and \(\varepsilon_s\) the channel permittivity. I also allow a fixed back field \(eN/\varepsilon_s\) that presses electrons against the interface; \(N\) is just that field expressed as a density. Energies are electron energies, with zero at the channel band edge at \(z=0^+\).

For the kinetic energy, \(\psi'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}\), so
\[
\int_0^\infty\psi'^2dz=\frac{b^3}{2}\left(\frac1b-\frac1b+\frac{1}{2b}\right)=\frac{b^2}{4},
\qquad K=\frac{\hbar^2}{2m}\cdot\frac{b^2}{4}=\frac{\hbar^2b^2}{8m}.
\]
The back field contributes the mean of \(e^2Nz/\varepsilon_s\), which is \(3e^2N/(\varepsilon_sb)\).

For the repulsion, let \(P(t)=\int_t^\infty\rho\,dz\) be the fraction of electrons beyond depth \(t\). By Gauss's law these produce the slope \(e^2nP(t)/\varepsilon_s\) of the electron energy. Integrating from the interface,
\[
V_e(z)=\frac{e^2n}{\varepsilon_s}\int_0^zP(t)\,dt=\frac{e^2n}{\varepsilon_s}\int_0^\infty\min(z,z')\,\rho(z')\,dz',
\]
because an electron at \(z'\) contributes to the slope only for \(t<z'\), and the integration stops at \(z\). To average over \(z\) as well, note that \(\min(z,z')\) is the length of the range of \(t\) lying below both positions. The probability that both electrons lie beyond \(t\) is \(P(t)^2\). With \(x=bt\), \(P=e^{-x}(1+x+x^2/2)\), and
\[
\langle\min\rangle=\frac1b\int_0^\infty e^{-2x}\left(1+2x+2x^2+x^3+\tfrac{x^4}{4}\right)dx
=\frac1b\left(\tfrac12+\tfrac12+\tfrac12+\tfrac38+\tfrac3{16}\right)=\frac{33}{16b}.
\]
In the total energy each pair must be counted once, so the repulsion enters with a factor \(\tfrac12\). The energy per electron is
\[
u(b)=\frac{\hbar^2b^2}{8m}+\frac{3e^2N}{\varepsilon_sb}+\frac{33e^2n}{32\varepsilon_sb}
=\frac{\hbar^2b^2}{8m}+\frac{3e^2N_*}{\varepsilon_sb},\qquad N_*=N+\tfrac{11}{32}n.
\]
Setting \(du/db=\hbar^2b/(4m)-3e^2N_*/(\varepsilon_sb^2)=0\) gives
\[
b^3=\frac{12me^2N_*}{\varepsilon_s\hbar^2}.
\]
Both terms of \(u\) have positive curvature in \(b\), so this is the minimum. A heavier mass or a stronger field brings the electrons closer to the wall.

**Q:** Then I accept the correction. I move my sheet from the interface to \(3/b\), and the capacitance becomes \(1/C=d/\varepsilon_b+(3/b)/\varepsilon_s\). Done?

**A:** No. That would be right for a sheet of zero thickness held at that depth, apart from the cost of filling its states. For a spread-out cloud, the centroid answers a different question. Far beyond the electrons \(\min(z,z')\) becomes \(z'\), so the electron-made potential rises by
\[
V_e(\infty)=\frac{e^2n}{\varepsilon_s}\langle z\rangle=\frac{3e^2n}{\varepsilon_sb}
\]
between the interface and the deep buffer. But your voltmeter is not connected to the band edge of the deep buffer. It is connected to the gate and to the channel contact, and it reads the difference of their Fermi levels.

**Q:** Write that voltage down, then.

**A:** Let \(e\sigma\) be the fixed polarization charge at the interface, \(\Delta E_c\) the band offset, and \(\phi_B\) the height of the barrier band edge above the gate's Fermi level. Going from the interface to the gate, the barrier band edge changes from \(\Delta E_c\) to \(\Delta E_c-e^2(n+N-\sigma)d/\varepsilon_b\). The gate's Fermi level lies \(\phi_B\) below that. A positive gate voltage lowers electron energies in the gate, so \(eV_G\) is the channel Fermi level \(E_F\) minus the gate's:
\[
eV_G=E_F+\phi_B-\Delta E_c+\frac{e^2(n+N-\sigma)d}{\varepsilon_b}.
\]
With \(N\), \(\sigma\), \(\phi_B\), \(\Delta E_c\) and the temperature held fixed, and \(E_0\) the subband level,
\[
\frac1C=\frac{1}{e^2}\frac{d(eV_G)}{dn}=\frac{d}{\varepsilon_b}+\frac{1}{e^2}\frac{dE_0}{dn}+\frac1{e^2}\frac{d(E_F-E_0)}{dn}.
\]
The second term carries the shape of the cloud, the third the filling of its states. I write them as \(\ell/\varepsilon_s\) and \(\ell_q/\varepsilon_s\), so both are lengths of channel material.

**Q:** Is \(E_0\) the energy per electron you minimized?

**A:** No, and the difference matters. One electron in the level feels the full potential of the others, without the factor \(\tfrac12\):
\[
E_0=\frac{\hbar^2b^2}{8m}+\frac{3e^2N}{\varepsilon_sb}+\frac{33e^2n}{16\varepsilon_sb}.
\]
This is also the derivative of the energy per area, \(nu\), with respect to \(n\). The change of \(b\) does not contribute to that first derivative, because \(u\) is stationary in \(b\).

It does contribute to the next derivative, which is the one we need:
\[
\frac{dE_0}{dn}=\frac{33e^2}{16\varepsilon_sb}+\frac{\partial E_0}{\partial b}\frac{db}{dn}.
\]
The partial derivative is
\[
\frac{\partial E_0}{\partial b}=\frac{\hbar^2b}{4m}-\frac{3e^2N}{\varepsilon_sb^2}-\frac{33e^2n}{16\varepsilon_sb^2}.
\]
The minimum condition says that \(\hbar^2b/(4m)=3e^2N/(\varepsilon_sb^2)+33e^2n/(32\varepsilon_sb^2)\). Substituting it leaves \(\partial E_0/\partial b=-33e^2n/(32\varepsilon_sb^2)\). Since \(b^3\propto N_*\), we have \(db/dn=\frac b3\cdot\frac{11/32}{N_*}=11b/(96N_*)\). Define the electrons' own share of the confining field,
\[
w=\frac{11n/32}{N_*},\qquad\text{so that}\qquad\frac{n}{N_*}=\frac{32w}{11}.
\]
The product is then
\[
-\frac{33e^2n}{32\varepsilon_sb^2}\cdot\frac{11b}{96N_*}
=-\frac{e^2}{\varepsilon_sb}\cdot\frac{363}{3072}\cdot\frac{32w}{11}
=-\frac{e^2}{\varepsilon_sb}\cdot\frac{11w}{32}.
\]
Multiplying \(dE_0/dn\) by \(\varepsilon_s/e^2\) gives the shape length
\[
\ell=\frac{33}{16b}-\frac{11w}{32b}=\frac{11}{32b}(6-w)=\frac{11}{96}(6-w)\,\frac3b.
\]

**Q:** So even if the cloud is rigid, I do not get the centroid?

**A:** Right. A dominant back field makes the shape insensitive to \(n\): \(w\to0\) and \(\ell\to33/(16b)\), which is \(11/16\) of the centroid for this trial function; the exact ground state in a uniform back field would give \(3/4\). In this limit \(\ell\) is the mean of the smaller of two depths. An added electron at \(z\) is lifted only by the field between the interface and \(z\), and charge lying closer to the interface than \(z\) no longer contributes to that field beyond its own position. For a sheet at \(z_0\) the smaller of two equal depths is \(z_0\), which is why your rule looks natural.

In the other limit, \(N=0\) and \(w=1\), the added charge also pulls the cloud towards the wall. Then \(\ell=55/(32b)\), or \(55/96\) of the centroid. Within this model \(\ell\) therefore lies between about 0.57 and 0.69 times \(3/b\).

**Q:** Could I rescue the centroid by differentiating the potential drop \(3e^2n/(\varepsilon_sb)\) properly?

**A:** That gives yet another length. From \(d\ln b/d\ln n=w/3\),
\[
\frac{d}{dn}\left(\frac{3n}{b}\right)=\frac3b\left(1-\frac w3\right).
\]
It describes how the drop into the deep buffer responds to charge, and it still leaves out how \(E_F\) moves relative to the deep band edge.

**Q:** And the filling term?

**A:** A spin-degenerate parabolic subband has the constant density of states \(D=m/(\pi\hbar^2)\). With \(\eta=(E_F-E_0)/kT\), Fermi statistics give \(n=DkT\ln(1+e^\eta)\), hence
\[
\frac{dn}{dE_F}\bigg|_{E_0}=D\,\frac{e^\eta}{1+e^\eta}=D\left(1-e^{-n/DkT}\right),
\]
where the last step uses \(1+e^\eta=e^{n/DkT}\). Therefore
\[
\ell_q=\frac{\varepsilon_s}{e^2D\left(1-e^{-n/DkT}\right)},\qquad
\frac1C=\frac{d}{\varepsilon_b}+\frac{\ell+\ell_q}{\varepsilon_s}.
\]
At low temperature \(\ell_q\) tends to \(\pi\hbar^2\varepsilon_s/(me^2)\). For \(n\ll DkT\) it grows as \(\varepsilon_skT/(e^2n)\).

**Q:** Give me numbers for a device.

**A:** Take a GaN channel at 300 K under 20 nm of AlGaN, with rough values \(m=0.20\) electron masses and relative permittivities 10.0 and 9.8. Let \(n=5.00\times10^{12}\ \mathrm{cm^{-2}}=0.0500\ \mathrm{nm^{-2}}\), with a back field of 0.30 MV/cm such as a back barrier could supply. That field corresponds to \(N=0.01658\ \mathrm{nm^{-2}}\), so \(e^2/\varepsilon_s=0.030/0.01658=1.81\) eV nm. Also \(\hbar^2/m=0.0762/0.20=0.381\) eV nm². Then
\[
N_*=0.01658+\tfrac{11}{32}(0.0500)=0.0338\ \mathrm{nm^{-2}},\qquad
b^3=\frac{12(1.81)(0.0338)}{0.381}\approx1.92\ \mathrm{nm^{-3}}.
\]
This gives \(b=1.244\ \mathrm{nm^{-1}}\) and a centroid of 2.41 nm. The level is \(E_0=0.074+0.072+0.150=0.296\) eV, from kinetic energy, back field and repulsion in turn, and \(E_F\) lies 0.057 eV above it.

The electrons supply \(w=0.509\) of the confining field, so
\[
\ell=\tfrac{11}{96}(6-0.509)(2.41)=1.52\ \mathrm{nm},\qquad \ell_q=0.73\ \mathrm{nm},\qquad \ell+\ell_q=2.25\ \mathrm{nm}.
\]
In channel-equivalent length the barrier counts as \(20\times10.0/9.8=20.4\) nm. The capacitance is thus lower than your interface-sheet value by \(2.25/(20.4+2.25)\), or 9.9%: 0.391 instead of 0.434 µF/cm².

**Q:** But 2.25 nm is close to my 2.41 nm! The centroid rule gives 0.388 µF/cm², less than one per cent off.

**A:** Two errors nearly cancel. Your rule overstates the shape length by \(2.41-1.52=0.89\) nm and omits 0.73 nm of filling. Keep the back field and temperature, and lower \(n\) to \(1.00\times10^{12}\ \mathrm{cm^{-2}}\). The centroid is now 2.87 nm, but \(\ell=1.92\) nm and \(\ell_q=1.79\) nm, which add to 3.70 nm when summed before rounding. Within the hard-wall model the cancellation has gone, and your rule falls short by 0.83 nm. That figure is not the rule's error in a device: with the penetrable barrier treated below, the length at this density is about 3.0 nm, and 2.87 nm lands near it by another accident.

Nor can you repair it by adding the filling term to the full centroid. At the higher density that gives 0.376 µF/cm², about 4% below the derived value, because the shape part is still overstated.

**Q:** Why bring in a back field at all? I would have set \(N=0\).

**A:** At this density the one-subband picture would contradict itself. For \(N=0\) the minimum condition gives \(K=33e^2n/(64\varepsilon_sb)\). The repulsion in \(E_0\) is four times that, so \(E_0=165e^2n/(64\varepsilon_sb)\). The deep band edge is at \(3e^2n/(\varepsilon_sb)=192e^2n/(64\varepsilon_sb)\), leaving
\[
V_e(\infty)-E_0=\frac{27e^2n}{64\varepsilon_sb}.
\]
Since \(b\propto n^{1/3}\), this binding grows as \(n^{2/3}\), while at low temperature the filling energy \(n/D\) grows as \(n\). Filling wins at high density. For our \(n\) at 300 K, the trial function puts \(E_F\) 0.019 eV above the deep band edge, so electrons would spread into the buffer. The limit \(55/(32b)\) therefore belongs to lower densities, and also to low temperatures. The binding shrinks as \(n\) falls, and \(kT\) must stay well below it, or heat spreads the electrons into higher states and the buffer. Lowering the density at 300 K is not enough.

**Q:** How much of your 2.25 nm survives if you stop assuming a trial function?

**A:** A self-consistent Schrödinger-Poisson solution on a grid, with the same hard wall and one subband, gives a centroid of 2.26 nm and a total length of 2.24 nm. Relative to that solution, the Fang-Howard centroid is 7% too large, while the total length is within 1%. I would not assume such close agreement for the length at other parameters.

Admitting higher subbands at 300 K changes the length to 2.23 nm. The second level is 0.126 eV above the first, and the upper subbands hold about 3% of the electrons.

**Q:** So the result is solid?

**A:** Not for a real barrier. The hard wall is the weak assumption. I replaced it by a 0.42 eV offset with a polarization charge of \(12\times10^{12}\ \mathrm{cm^{-2}}\), keeping the same mass in the barrier, the same density and the same back field. The many-subband length then falls from 2.23 to 1.41 nm. About 6% of the electrons are inside the barrier. The length depends on the assumed offset: it runs from about 1.3 to 1.5 nm for offsets from 0.33 to 0.55 eV.

**Q:** How can 6% of the charge take away more than a third of the correction?

**A:** The wavefunction no longer has to vanish at the interface, so the electrons remaining in the channel can move closer as well. If a cloud shifts rigidly towards the gate by a distance \(\delta\) that does not depend on \(n\), every \(\min(z,z')\) falls by \(\delta\), and so does \(\ell\), when the two permittivities are nearly equal. A shift of about 0.8 nm would account for the change. That the change is mainly a shift, and not a change of shape, is my conjecture; the calculation did not separate the two.

With 1.41 nm the capacitance is about 0.406 µF/cm², and the reduction from the interface-sheet value is \(1.41/(20.4+1.41)\), or 6.5%, not 9.9%.

**Q:** What else would move the number in an actual GaN HEMT?

**A:** A barrier of about 20 nm is ordinary. The density is roughly half that of a typical fully open channel, so the example represents a partly depleted one. The back field is less general: it depends on the buffer, and if trapped charge there follows the gate voltage, \(N\) is not fixed and the derivative changes. The interface field of 1.2 MV/cm is below GaN's rough breakdown field of 3 MV/cm. Finite barrier height is the largest of the effects I sized, at \(-0.8\) nm. Exchange between electrons, estimated at zero temperature with the cloud's shape fixed, contributes about \(-0.12\) nm; treating the gas as a thin sheet would exaggerate this to \(-0.28\) nm. These two figures show only the rough size of the effect: at 300 K the same estimate is larger in size, about \(-0.17\) and \(-0.34\) nm. A two-band estimate of nonparabolicity, with a 3.4 eV gap, raises the mass to 0.215. Putting that fixed mass into the hard-wall formula shortens the length by about 0.08 nm; the change of the mass with density is left out, so this too is only a rough size. Correlation, disorder, interface traps and gate leakage are not included. The numerical output lists the separate values.

**Q:** When may I go back to my sheet at the interface?

**A:** When \((\ell+\ell_q)/\varepsilon_s\) is small compared with \(d/\varepsilon_b\) at the accuracy you need. Thinning the barrier works against you. With \(n\), \(N\) and temperature unchanged, a 5 nm barrier counts as 5.1 nm of channel, and the hard-wall formula gives a reduction of \(2.25/(5.1+2.25)\), about 31%. The percentage would again be smaller with a penetrable barrier. Low density also works against you: at fixed back field and temperature both lengths grow, and in the example above \(\ell_q\) grows more than \(\ell\). Within the hard-wall model, \(3/b\) says where the electrons are on average, and \(\ell+\ell_q\) says how the gate charges them. In the penetrable-barrier example, at \(5\times10^{12}\ \mathrm{cm^{-2}}\), both formulas give too large a length, so numbers for a real device need a calculation that includes the barrier.

## Calculated quantities

```
INPUTS (rough typical GaN channel, AlGaN barrier)
effective mass / electron mass: 0.20
relative permittivity, channel: 10.0
relative permittivity, barrier: 9.8
barrier thickness: 20.0 nm
temperature: 300 K
electron density n: 5.00 10^12 cm^-2
back field: 0.30 MV/cm
band offset (finite-barrier check): 0.42 eV
polarization charge / e (same check): 12.0 10^12 cm^-2
band gap (mass check): 3.4 eV
FANG-HOWARD RESULT
back-field density N: 1.658 10^12 cm^-2
b: 1.2439 nm^-1
centroid 3/b: 2.412 nm
w: 0.5090
kinetic energy along z: 0.0737 eV
subband level E0: 0.2961 eV
Fermi level above E0: 0.0572 eV
electron-made potential drop: 0.2182 eV
shape length: 1.517 nm
shape length / centroid: 0.6292
filling length: 0.734 nm
total added length: 2.251 nm
CAPACITANCE PER AREA
sheet at interface: 0.4339 uF/cm^2
derived formula: 0.3907 uF/cm^2
centroid rule: 0.3880 uF/cm^2
centroid plus filling: 0.3759 uF/cm^2
reduction from sheet value: 9.94 %
LOW DENSITY, n = 1.00 10^12 cm^-2, same back field
centroid: 2.871 nm
shape length: 1.917 nm
filling length: 1.785 nm
total added length: 3.702 nm
CHECKS AND NEGLECTED EFFECTS at the main density
one-subband grid centroid: 2.261 nm
one-subband grid total length: 2.242 nm
many-subband centroid: 2.320 nm
many-subband total length: 2.225 nm
second level above first: 0.1258 eV
electrons in upper subbands: 2.84 %
finite-barrier, many-subband length: 1.412 nm
electrons inside barrier: 5.65 %
exchange length, thin sheet, 0 K: -0.284 nm
exchange length, Fang-Howard cloud, 0 K: -0.118 nm
heavier mass from nonparabolicity: 0.2154 electron masses
total length with heavier mass: 2.176 nm
channel field at interface: 1.205 MV/cm
no back field: Fermi level minus deep band edge: 0.0187 eV
```
